# How many defect sites a direct thermal average needs: a numerical check

```python
# RESULT UNDER TEST: for Gaussian site energies E (mean mu, spread sigma) and
# dilute occupancy exp(-E/kT), the occupied sites centre on mu - sigma^2/kT.
# With s = sigma/kT = 6 about 1/Phi(-6) ~ 1e9 sites are needed to meet one
# site that deep; a direct average is then usually right within a factor two,
# while ten per cent rms accuracy needs (exp(s^2)-1)/0.01 sites.
# x = (E-mu)/sigma; Phi = standard normal distribution function (ndtr).
# Energies in eV, densities in cm^-3, lengths in nm unless labelled.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.special import ndtr, ndtri, expit, gammaln
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
k_B = k_joule / charge
sigma, kT, mu = 0.3, 0.05, 2.4
s = sigma / kT
T = kT / k_B
site_density = 5e22
cell_sites = 64

dx = 0.001
x = np.arange(-20000, 20001) * dx
gauss = np.exp(-x**2 / 2) / np.sqrt(2 * np.pi)


def integral(values):
    return float(np.sum(values) * dx)


# --- Dilute mean, position and width of the occupied sites ---
weight = gauss * np.exp(-(mu + sigma * x) / kT)
c_quad = integral(weight)
c_formula = np.exp(-mu / kT + s**2 / 2)
assert abs(c_quad / c_formula - 1) < 1e-8
E_dom = mu - sigma**2 / kT
E_mean_occ = integral(weight * (mu + sigma * x)) / c_quad
width_occ = np.sqrt(integral(weight * (mu + sigma * x - E_mean_occ)**2) / c_quad)
assert abs(E_mean_occ - E_dom) < 1e-7
assert abs(width_occ - sigma) < 1e-7


def log_mean(beta):
    return np.log(integral(gauss * np.exp(-beta * (mu + sigma * x))))


step = 1e-3
E_act = -(log_mean(1 / kT + step) - log_mean(1 / kT - step)) / (2 * step)
assert abs(E_act - E_dom) < 1e-6

# --- Rarity of the dominant sites, and variance of a direct average ---
tail_quad = integral(np.where(x < -s, gauss, 0)) + 0.5 * dx * np.interp(-s, x, gauss)
N_hit = 1 / ndtr(-s)
assert abs(tail_quad * N_hit - 1) < 0.01   # grid edge of a steep tail
relvar_quad = integral(gauss * np.exp(-2 * s * x)) / integral(
    gauss * np.exp(-s * x))**2 - 1
relvar = np.expm1(s**2)
assert abs(relvar_quad / relvar - 1) < 1e-8
N_rms10 = relvar / 0.1**2


# --- Distribution of (sample average)/(true mean) for N sites ---
def ratios_direct(N, replicas, chunk=100):
    parts = []
    for _ in range(replicas // chunk):
        z = rng.standard_normal((chunk, N))
        parts.append(np.exp(-s * z - s**2 / 2).mean(axis=1))
    return np.concatenate(parts)


def ratios_deepest(N, replicas=4000, K=1000):
    """Exact draw of the K deepest sites; the others by conditional mean."""
    g = rng.exponential(size=(replicas, K)).cumsum(axis=1)
    total = g[:, -1] + rng.gamma(N + 1 - K, size=replicas)
    u = g / total[:, None]
    z = ndtri(u)
    deepest = np.exp(-s * z - s**2 / 2).sum(axis=1) / N
    rest = (N - K) / N * ndtr(-(z[:, -1] + s)) / (1 - u[:, -1])
    return deepest + rest


med_direct = np.median(ratios_direct(10000, 2000))
med_order = np.median(ratios_deepest(10000))
# statistical error of each median is a few per cent
assert abs(np.log(med_direct / med_order)) < 0.2

small_device = 50 * 50 * 10 * site_density * 1e-21
large_device = 1e4 * 1e4 * 40 * site_density * 1e-21
sizes = [cell_sites, 1e4, small_device, 1e8, 1e9, 1e12]
table = []
for N in sizes:
    r = ratios_direct(int(N), 4000) if N < 5000 else ratios_deepest(N)
    captured = ndtr(-ndtri(1 / N) - s)
    within2 = np.mean((r > 0.5) & (r < 2))
    table.append((N, captured, np.median(r), within2))
    assert 0.1 < np.median(r) / captured < 10   # order-of-magnitude rule
medians = [row[2] for row in table]
assert all(b > a for a, b in zip(medians, medians[1:]))
assert table[4][3] > 0.7 and table[2][3] < 0.5
assert abs(medians[-1] - 1) < 0.1


# --- Single occupancy of a site: saturation of the deepest sites ---
def saturated(mean_energy):
    E = mean_energy + sigma * x
    f = expit(-E / kT)
    w = gauss * f
    c = integral(w)
    peak = brentq(lambda y: y - mean_energy + s * sigma * expit(y / kT),
                  -5, mean_energy)
    assert abs(E[np.argmax(w)] - peak) < 2 * sigma * dx
    cumulative = np.cumsum(w) * dx / c
    E_half = E[np.searchsorted(cumulative, 0.5)]
    N_half = 1 / ndtr((E_half - mean_energy) / sigma)
    N10 = 100 * (integral(gauss * f**2) / c**2 - 1)
    return c, peak, E_half, N_half, N10


neg_weight = ndtr(s - mu / sigma)
neg_quad = integral(np.where(mu + sigma * x < 0, weight, 0)) / c_quad
assert abs(neg_quad - neg_weight) < 1e-3
mu_low = 1.5
sat_main = saturated(mu)
sat_low = saturated(mu_low)
c_dilute_low = np.exp(-mu_low / kT + s**2 / 2)
assert sat_main[0] < c_formula and sat_low[3] < 0.1 * N_hit
assert sat_low[4] < sat_main[4] < N_rms10

# --- Gaussian fit to a modest sample, and its dependence on the tail ---
n_fit = 1000
z = rng.standard_normal((4000, n_fit))
m = z.mean(axis=1)
v = z.var(axis=1, ddof=1)
skew = ((z - m[:, None])**3).mean(axis=1) / v**1.5
fit_err_mc = np.std(-s * m + s**2 / 2 * v)
fit_err = np.sqrt((s**2 + s**4 / 2) / n_fit)
assert abs(fit_err_mc / fit_err - 1) < 0.06
assert abs(np.std(skew) / np.sqrt(6 / n_fit) - 1) < 0.06
n_fit10 = (s**2 + s**4 / 2) / 0.1**2
skew_err = s**3 / 6 * np.sqrt(6 / n_fit)

# Shifted gamma distribution: unit variance, skewness g
g = 0.05
shape = 4 / g**2
G = shape + np.sqrt(shape) * x
pdf = np.exp(0.5 * np.log(shape) + (shape - 1) * np.log(G) - G - gammaln(shape))
assert abs(integral(pdf) - 1) < 1e-8
ln_high = np.log(integral(pdf * np.exp(-s * x))) - s**2 / 2
ln_low = np.log(integral(pdf * np.exp(s * x))) - s**2 / 2
lead, fourth = g * s**3 / 6, g**2 * s**4 / 16
# remaining cumulants of this distribution contribute about 0.03
assert abs(ln_high - (-lead + fourth)) < 0.05
assert abs(ln_low - (lead + fourth)) < 0.05

cut = 4.0
cut_factor = ndtr(cut - s) / ndtr(cut)
kept = x > -cut
cut_quad = (integral(np.where(kept, weight, 0)) / c_quad
            / integral(np.where(kept, gauss, 0)))
assert abs(cut_quad / cut_factor - 1) < 0.01   # grid edge

# --- Sizes of other neglected effects ---
offset = 0.1
charge_factor = 1 + np.exp(2 * offset / kT)
entropy_factor = np.exp(3.0)
spacing_um = (c_formula * site_density)**(-1 / 3) * 1e4
barrier, attempt = 1.2, 1e13
hop = np.exp(barrier / kT) / attempt
hop_room = np.exp(barrier / (k_B * 300)) / attempt
day = 86400.0
s_room = sigma / (k_B * 300)
E_dom_room = mu - sigma * s_room
edge = (N_hit / (site_density * 1e-21))**(1 / 3)

print(f"Spread {sigma} eV, kT {kT} eV, T {T:.1f} K, s = {s:.1f}")
print(f"Mean formation energy: {mu} eV")
print(f"Oxygen site density: {site_density:.1e} cm^-3")
print(f"Dominant energy: {E_dom:.3f} eV; by quadrature {E_mean_occ:.3f} eV")
print(f"Width of occupied-site energies: {width_occ:.3f} eV")
print(f"Apparent activation energy: {E_act:.3f} eV")
print(f"Occupancy of a site at the peak: {np.exp(-E_dom / kT):.3e}")
print(f"Occupancy of a site at the mean: {np.exp(-mu / kT):.3e}")
print(f"Enhancement exp(s^2/2): {np.exp(s**2 / 2):.3e}")
print(f"Mean occupancy, dilute: {c_formula:.3e}")
print(f"Vacancy density, dilute: {c_formula * site_density:.3e} cm^-3")
print(f"Fraction of sites below peak: {ndtr(-s):.3e}")
print(f"Sites per site below peak: {N_hit:.3e}")
print(f"Share of one peak site at N=1e9: {np.exp(s**2 / 2) / 1e9:.4f}")
print(f"Relative variance per site: {relvar:.3e}")
print(f"Sites for 10% rms error, dilute: {N_rms10:.3e}")
print(f"Cells of {cell_sites} O sites to reach one: {N_hit / cell_sites:.3e}")
print(f"Cube edge holding that many sites: {edge:.0f} nm")
print(f"Sites, channel 50 x 50 x 10 nm: {small_device:.3e}")
print(f"Sites, channel 10000 x 10000 x 40 nm: {large_device:.3e}")
print(f"Mean vacancies in large channel: {large_device * c_formula:.3e}")
print("N sites | captured weight | median/true | P(within factor 2)")
for N, captured, med, within2 in table:
    print(f"{N:.3g} | {captured:.2e} | {med:.2e} | {within2:.3f}")
print(f"Check N=1e4, median direct {med_direct:.4f}, order {med_order:.4f}")
print(f"Boltzmann weight at E<0: {neg_weight:.4f}")
for label, res, dil in ((mu, sat_main, c_formula),
                        (mu_low, sat_low, c_dilute_low)):
    print(f"Single occupancy, mean {label} eV:")
    print(f"  density {res[0] * site_density:.3e} cm^-3")
    print(f"  ratio to dilute formula {res[0] / dil:.3e}")
    print(f"  peak {res[1]:.3f} eV, half-weight energy {res[2]:.3f} eV")
    print(f"  sites per site below half-weight energy {res[3]:.3e}")
    print(f"  sites for 10% rms error {res[4]:.3e}")
print(f"Gaussian fit, {n_fit} sites: error of ln c {fit_err:.3f}")
print(f"  same by simulation {fit_err_mc:.3f}")
print(f"Sites for 0.1 error of ln c by fit: {n_fit10:.3e}")
print(f"ln c error from unknown skewness, leading term only, {n_fit} sites: {skew_err:.2f}")
print(f"Skewness +{g}: factor {np.exp(ln_high):.3f}; leading {np.exp(-lead):.3f}")
print(f"Skewness -{g}: factor {np.exp(ln_low):.3f}; leading {np.exp(lead):.3f}")
print(f"Tail cut at {cut:.0f} spreads: factor {cut_factor:.4f}")
print(f"Charged state, offset {offset} eV: factor {charge_factor:.1f}")
print(f"Vibrational entropy 3 k: factor {entropy_factor:.1f}")
print(f"Mean vacancy spacing, dilute: {spacing_um:.2f} um")
print(f"Hop time, barrier {barrier} eV, rate {attempt:.0e} /s: {hop:.2e} s")
print(f"Time for 1e9 hops, all at that same barrier: {1e9 * hop / day:.1f} days")
print(f"Hop time at 300 K: {hop_room / day:.0f} days")
print(f"At 300 K: s = {s_room:.2f}, dilute peak {E_dom_room:.2f} eV")
print("OK")
```

Printed output:

```
Spread 0.3 eV, kT 0.05 eV, T 580.2 K, s = 6.0
Mean formation energy: 2.4 eV
Oxygen site density: 5.0e+22 cm^-3
Dominant energy: 0.600 eV; by quadrature 0.600 eV
Width of occupied-site energies: 0.300 eV
Apparent activation energy: 0.600 eV
Occupancy of a site at the peak: 6.144e-06
Occupancy of a site at the mean: 1.425e-21
Enhancement exp(s^2/2): 6.566e+07
Mean occupancy, dilute: 9.358e-14
Vacancy density, dilute: 4.679e+09 cm^-3
Fraction of sites below peak: 9.866e-10
Sites per site below peak: 1.014e+09
Share of one peak site at N=1e9: 0.0657
Relative variance per site: 4.311e+15
Sites for 10% rms error, dilute: 4.311e+17
Cells of 64 O sites to reach one: 1.584e+07
Cube edge holding that many sites: 273 nm
Sites, channel 50 x 50 x 10 nm: 1.250e+06
Sites, channel 10000 x 10000 x 40 nm: 2.000e+11
Mean vacancies in large channel: 1.872e-02
N sites | captured weight | median/true | P(within factor 2)
64 | 6.00e-05 | 3.29e-04 | 0.005
1e+04 | 1.13e-02 | 2.78e-02 | 0.040
1.25e+06 | 1.15e-01 | 1.87e-01 | 0.117
1e+08 | 3.49e-01 | 4.67e-01 | 0.398
1e+09 | 4.99e-01 | 6.11e-01 | 0.742
1e+12 | 8.50e-01 | 9.06e-01 | 0.988
Check N=1e4, median direct 0.0273, order 0.0263
Boltzmann weight at E<0: 0.0228
Single occupancy, mean 2.4 eV:
  density 4.549e+09 cm^-3
  ratio to dilute formula 9.722e-01
  peak 0.600 eV, half-weight energy 0.611 eV
  sites per site below half-weight energy 8.175e+08
  sites for 10% rms error 1.149e+13
Single occupancy, mean 1.5 eV:
  density 5.194e+16 cm^-3
  ratio to dilute formula 1.691e-01
  peak 0.068 eV, half-weight energy 0.108 eV
  sites per site below half-weight energy 5.713e+05
  sites for 10% rms error 2.291e+07
Gaussian fit, 1000 sites: error of ln c 0.827
  same by simulation 0.828
Sites for 0.1 error of ln c by fit: 6.840e+04
ln c error from unknown skewness, leading term only, 1000 sites: 2.79
Skewness +0.05: factor 0.198; leading 0.165
Skewness -0.05: factor 7.616; leading 6.050
Tail cut at 4 spreads: factor 0.0228
Charged state, offset 0.1 eV: factor 55.6
Vibrational entropy 3 k: factor 20.1
Mean vacancy spacing, dilute: 5.98 um
Hop time, barrier 1.2 eV, rate 1e+13 /s: 2.65e-03 s
Time for 1e9 hops, all at that same barrier: 30.7 days
Hop time at 300 K: 167 days
At 300 K: s = 11.60, dilute peak -1.08 eV
OK
```
